# Why Dephasing Broadens a Trap Resonance but Preserves Its Large-Bias Current: a numerical check

```python
"""
Result under test: one trap level between electrodes L and R, with pure
dephasing represented by a current-free probe, has the transmission
    T(E) = gL*gR/(gL+gR) * g/(E^2 + (g/2)^2),   g = gL + gR + gphi.
Its peak falls and its width grows with gphi, but its area does not change,
so the large-bias current is (e/hbar)*gL*gR/(gL+gR) for every gphi.
Symbols: gL, gR = electrode widths, constant in energy; gphi = probe (dephasing) width;
E = energy measured from the trap level; muL, muR = Fermi levels from the trap.
Energies are in meV and currents are per spin, except in the rough estimates
at the end, where some energies are in eV and some currents count both spins.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, erfc

GL, GR = 3.0, 1.0
DEPHASING = [0.0, 4.0, 20.0]
BIAS_V, TEMPERATURE = 0.6, 300.0
THICKNESS_NM, X_LEFT_NM = 2.0, 0.9
X_RIGHT_NM = THICKNESS_NM - X_LEFT_NM
KB_MEV = const.k / const.e * 1e3
KT = KB_MEV * TEMPERATURE
NA_PER_MEV = const.e**2 / const.h * 1e-3 * 1e9   # (e/h) * 1 meV in nA
GRID = np.linspace(-1500.0, 1500.0, 60001)
STEP = GRID[1] - GRID[0]


def fermi(energy, mu, kt):
    return expit(-(energy - mu) / kt)


def scattering_matrix(energy, gphi):
    """Three-terminal S matrix (L, R, probe) for an array of energies."""
    energy = np.atleast_1d(energy)
    w = np.sqrt(np.array([GL, GR, gphi]))
    green = 1.0 / (energy + 0.5j * (GL + GR + gphi))
    return np.eye(3)[None] - 1j * np.outer(w, w)[None] * green[:, None, None]


def probe_transmission(energy, gphi):
    """L-to-R transmission after numerical elimination of the probe."""
    p = np.abs(scattering_matrix(energy, gphi))**2
    if gphi == 0:
        return p[:, 1, 0]
    filling = p[:, 2, 0] / (p[:, 2, 0] + p[:, 2, 1])
    return p[:, 1, 0] + p[:, 1, 2] * filling


def formula_transmission(energy, gphi):
    g = GL + GR + gphi
    return GL * GR / (GL + GR) * g / (energy**2 + g**2 / 4)


def fermi_levels(bias_v):
    """Aligned trap at zero bias, uniform field, electrons enter from L."""
    return (1e3 * bias_v * X_LEFT_NM / THICKNESS_NM,
            -1e3 * bias_v * X_RIGHT_NM / THICKNESS_NM)


def elastic_current(bias_v, gphi):
    mu_l, mu_r = fermi_levels(bias_v)
    window = fermi(GRID, mu_l, KT) - fermi(GRID, mu_r, KT)
    return NA_PER_MEV * STEP * np.sum(probe_transmission(GRID, gphi) * window)


def voltage_probe_current(bias_v, gphi, kt_probe):
    """Thermal probe distribution; only the total probe current is zero."""
    mu_l, mu_r = fermi_levels(bias_v)
    f_l, f_r = fermi(GRID, mu_l, KT), fermi(GRID, mu_r, KT)
    p = np.abs(scattering_matrix(GRID, gphi))**2

    def probe_balance(mu):
        f_p = fermi(GRID, mu, kt_probe)
        return STEP * np.sum(p[:, 2, 0] * (f_p - f_l) + p[:, 2, 1] * (f_p - f_r))

    mu_p = brentq(probe_balance, -700.0, 700.0, xtol=1e-10)
    f_p = fermi(GRID, mu_p, kt_probe)
    flow = p[:, 1, 0] * (f_l - f_r) + p[:, 1, 2] * (f_p - f_r)
    return NA_PER_MEV * STEP * np.sum(flow), mu_p


def noisy_level_transmission(energy, gphi, rng):
    """Exit probability into R for a level with white-noise energy, no probe."""
    dt, steps, burn, copies = 0.005, 2000, 600, 4000
    steady = np.sqrt(GL) / (energy + 0.5j * (GL + GR))
    decay = np.exp((1j * energy - 0.5 * (GL + GR)) * dt)
    psi = np.full(copies, steady, dtype=complex)
    total = 0.0
    for n in range(steps):
        psi = steady + (psi - steady) * decay
        psi *= np.exp(-1j * np.sqrt(gphi * dt) * rng.standard_normal(copies))
        if n >= burn:
            total += np.mean(np.abs(psi)**2)
    return GR * total / (steps - burn)


# --- transmission: scattering matrix, then a noisy level without a probe ---
sample = np.linspace(-40.0, 40.0, 81)
for gphi in DEPHASING:
    s = scattering_matrix(sample, gphi)
    assert np.allclose(s @ np.conj(np.swapaxes(s, 1, 2)), np.eye(3), atol=1e-12)
    assert np.allclose(probe_transmission(sample, gphi),
                       formula_transmission(sample, gphi), rtol=1e-10)
rng = np.random.default_rng(7)
noise_rows = []
for energy in (0.0, 3.0, 6.0):
    simulated = noisy_level_transmission(energy, 4.0, rng)
    expected = formula_transmission(energy, 4.0)
    assert abs(simulated / expected - 1) < 0.025   # sampling error below 1 %
    noise_rows.append((energy, simulated, expected))

# --- peak, width, area, finite-bias current and occupation ---
mu_l, mu_r = fermi_levels(BIAS_V)
saturated = 2 * np.pi * NA_PER_MEV * GL * GR / (GL + GR)
rows = []
for gphi in DEPHASING:
    g = GL + GR + gphi
    curve = lambda e: probe_transmission(e, gphi)[0]
    peak = curve(0.0)
    width = 2 * brentq(lambda e: curve(e) - peak / 2, 0.0, 100.0)
    area = quad(curve, -np.inf, 0)[0] + quad(curve, 0, np.inf)[0]
    assert abs(peak - 4 * GL * GR / ((GL + GR) * g)) < 1e-10
    assert abs(width - g) < 1e-8
    assert abs(area - 2 * np.pi * GL * GR / (GL + GR)) < 1e-6
    cold = quad(curve, mu_r, 0, limit=200)[0] + quad(curve, 0, mu_l, limit=200)[0]
    fraction = (np.arctan(2 * mu_l / g) + np.arctan(-2 * mu_r / g)) / np.pi
    assert abs(NA_PER_MEV * cold / saturated - fraction) < 1e-7
    current = elastic_current(BIAS_V, gphi)
    loss = 1 - current / saturated
    loss_estimate = g / (2 * np.pi) * (1 / mu_l - 1 / mu_r)
    assert abs(loss / loss_estimate - 1) < 0.10    # thermal smearing of edges
    # Uniform angle theta with E = (g/2) tan(theta) averages over the line.
    count = 200000
    theta = (np.arange(count) + 0.5) / count * np.pi - np.pi / 2
    e_line = g / 2 * np.tan(theta)
    f_l, f_r = fermi(e_line, mu_l, KT), fermi(e_line, mu_r, KT)
    occupation = np.mean((GL * f_l + GR * f_r) / (GL + GR))
    rate_current = 2 * np.pi * NA_PER_MEV * GR * (occupation - np.mean(f_r))
    assert abs(rate_current / current - 1) < 1e-5
    conductance = []
    for temp in (4.2, TEMPERATURE):
        f0 = fermi(GRID, 0.0, KB_MEV * temp)
        weight = f0 * (1 - f0) / (KB_MEV * temp)
        conductance.append(STEP * np.sum(probe_transmission(GRID, gphi) * weight))
    rows.append((gphi, peak, width, area, current, 100 * loss,
                 100 * loss_estimate, occupation, *conductance))

# --- elastic dephasing probe against an ordinary voltage probe ---
largest_difference = 0.0
for bias in (0.02, 0.1, BIAS_V):
    for gphi in DEPHASING[1:]:
        for kt_probe in (KT, 2 * KT):
            thermal, _ = voltage_probe_current(bias, gphi, kt_probe)
            difference = abs(thermal / elastic_current(bias, gphi) - 1)
            largest_difference = max(largest_difference, difference)
assert largest_difference < 1e-5
probe_level = voltage_probe_current(BIAS_V, DEPHASING[-1], KT)[1]

# --- counterexample: electrode L has a narrow Lorentzian band ---
BAND_HALF_WIDTH = 5.0


def band_current(gphi):
    """Large-bias current in units of (e/hbar) * 1 meV, elastic dephasing."""
    def transmission(e):
        sigma = 0.5 * GL * BAND_HALF_WIDTH / (e + 1j * BAND_HALF_WIDTH)
        gl_e = -2 * sigma.imag
        green = 1 / (e - sigma + 0.5j * (GR + gphi))
        return gl_e * GR * abs(green)**2 * (1 + gphi / (gl_e + GR))
    return 2 * quad(transmission, 0, np.inf, limit=200)[0] / (2 * np.pi)


# A Lorentzian band equals one damped mode in series with the trap.
mode_loss = 2 * BAND_HALF_WIDTH
hop_rate = 2 * GL * BAND_HALF_WIDTH / (mode_loss + GR)
series_current = 1 / (1 / mode_loss + 1 / hop_rate + 1 / GR)
band_clean, band_dephased = band_current(0.0), band_current(DEPHASING[-1])
assert abs(band_clean / series_current - 1) < 1e-6
assert band_dephased < 0.9 * band_clean

# --- rough sizes of neglected effects for the oxide example ---
DEPTH_EV, MASS, ATTEMPT_EV = 2.0, 0.2, 1.0
RELAX_EV, RADIUS_NM, BREAKDOWN_MV_CM = 0.5, 0.3, 5.0


def kappa_per_nm(barrier_ev):
    return np.sqrt(2 * MASS * const.m_e * const.e * barrier_ev) / const.hbar * 1e-9


kappa = kappa_per_nm(DEPTH_EV)
wkb_l = 1e3 * ATTEMPT_EV * np.exp(-2 * kappa * X_LEFT_NM)
wkb_r = 1e3 * ATTEMPT_EV * np.exp(-2 * kappa * X_RIGHT_NM)
slope_l = kappa * X_LEFT_NM / DEPTH_EV      # d ln(gL)/dE per eV
slope_r = kappa * X_RIGHT_NM / DEPTH_EV
window = fermi(GRID, mu_l, KT) - fermi(GRID, mu_r, KT)
sloped = []
for gphi in DEPHASING:
    gl_e = GL * np.exp(slope_l * GRID * 1e-3)
    gr_e = GR * np.exp(slope_r * GRID * 1e-3)
    g_e = gl_e + gr_e + gphi
    t_e = gl_e * gr_e / (gl_e + gr_e) * g_e / (GRID**2 + g_e**2 / 4)
    sloped.append(NA_PER_MEV * STEP * np.sum(t_e * window))
blocked = 2 * np.pi * NA_PER_MEV * 2 * GL * GR / (2 * GL + GR)
coulomb = [const.e / (4 * np.pi * const.epsilon_0 * eps * RADIUS_NM * 1e-9)
           for eps in (20.0, 4.0)]
spread = np.sqrt(4 * RELAX_EV * KT * 1e-3)
rate_in = GL * 0.5 * erfc((RELAX_EV - mu_l * 1e-3) / spread)
rate_out = GR * 0.5 * erfc((RELAX_EV + mu_r * 1e-3) / spread)
relaxed_ratio = rate_in * rate_out / (rate_in + rate_out) / (GL * GR / (GL + GR))
barriers = np.linspace(DEPTH_EV - BIAS_V / 2, DEPTH_EV + BIAS_V / 2, 201)
k_b = kappa_per_nm(barriers)
modes = np.exp(-2 * k_b * THICKNESS_NM) / (2 * np.pi) * (
    k_b / (2 * THICKNESS_NM) + 1 / (4 * THICKNESS_NM**2))
direct = NA_PER_MEV * 1e3 * BIAS_V * np.mean(modes)   # nA per nm^2, per spin
field = BIAS_V / (THICKNESS_NM * 1e-7) * 1e-6
g_max = GL + GR + DEPHASING[-1]
bias_one_percent = BIAS_V * g_max / (2 * np.pi) * (1 / mu_l - 1 / mu_r) / 0.01

print(f"Inputs: gL = {GL:.1f} meV, gR = {GR:.1f} meV, film {THICKNESS_NM:.1f} nm")
print(f"Trap to L {X_LEFT_NM:.1f} nm, to R {X_RIGHT_NM:.1f} nm")
print(f"Bias {BIAS_V:.2f} V, temperature {TEMPERATURE:.0f} K, kT = {KT:.2f} meV")
print(f"Fermi levels from trap: L {mu_l:.0f} meV, R {mu_r:.0f} meV")
print(f"Saturated current per spin: {saturated:.2f} nA = {saturated*1e-9:.3e} A")
for r in rows:
    print(f"Dephasing width {r[0]:.0f} meV:")
    print(f"  peak {r[1]:.4f}, full width {r[2]:.2f} meV, area {r[3]:.4f} meV")
    print(f"  current at {BIAS_V:.1f} V: {r[4]:.2f} nA, occupation {r[7]:.4f}")
    print(f"  below saturation: {r[5]:.3f} %, tail estimate {r[6]:.3f} %")
    print(f"  zero-bias G/(e^2/h): {r[8]:.4f} at 4.2 K, {r[9]:.4f} at 300 K")
print("Noisy level without probe, dephasing width 4 meV:")
for e, sim, exp_t in noise_rows:
    print(f"  E = {e:.0f} meV: simulated T {sim:.4f}, formula T {exp_t:.4f}")
print(f"Largest relative difference of the two probes: {largest_difference:.1e}")
print(f"Voltage-probe level (width 20 meV, 0.6 V): {probe_level:.2f} meV")
print(f"Narrow-band electrode, half-width {BAND_HALF_WIDTH:.0f} meV, large bias, elastic probe:")
print(f"  I/(e/hbar): {band_clean:.4f} meV clean, {band_dephased:.4f} meV dephased")
print(f"  ratio dephased/clean (width 20 meV): {band_dephased/band_clean:.3f}")
print("Rough sizes of neglected effects:")
print(f"  inputs: depth {DEPTH_EV:.1f} eV, mass {MASS:.1f} m_e, "
      f"attempt {ATTEMPT_EV:.1f} eV")
print(f"  zero-field tunnelling widths: L {wkb_l:.2f} meV, R {wkb_r:.2f} meV")
print(f"  d ln(g)/dE: L {slope_l:.2f} per eV, R {slope_r:.2f} per eV")
print("  current with sloped couplings, elastic probe, dephasing 0, 4, 20 meV: "
      + ", ".join(f"{x:.2f}" for x in sloped) + " nA")
print(f"  two independent spins {2*saturated:.1f} nA, "
      f"double filling blocked {blocked:.1f} nA")
print(f"  Coulomb scale at {RADIUS_NM:.1f} nm: {coulomb[0]:.2f} eV (eps 20), "
      f"{coulomb[1]:.2f} eV (eps 4)")
print(f"  lattice relaxation {RELAX_EV:.1f} eV, sharp Fermi edges: current times {relaxed_ratio:.3f}")
print(f"  direct tunnelling per spin: {direct:.2e} nA/nm^2")
print(f"  area where it equals the trap current: {saturated/direct:.2e} nm^2")
print(f"  field {field:.1f} MV/cm, assumed breakdown {BREAKDOWN_MV_CM:.0f} MV/cm")
print(f"  bias for 1 % tail loss at width 20 meV: {bias_one_percent:.2f} V, "
      f"field {field*bias_one_percent/BIAS_V:.1f} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: gL = 3.0 meV, gR = 1.0 meV, film 2.0 nm
Trap to L 0.9 nm, to R 1.1 nm
Bias 0.60 V, temperature 300 K, kT = 25.85 meV
Fermi levels from trap: L 270 meV, R -330 meV
Saturated current per spin: 182.56 nA = 1.826e-07 A
Dephasing width 0 meV:
  peak 0.7500, full width 4.00 meV, area 4.7124 meV
  current at 0.6 V: 181.75 nA, occupation 0.7486
  below saturation: 0.445 %, tail estimate 0.429 %
  zero-bias G/(e^2/h): 0.6900 at 4.2 K, 0.0437 at 300 K
Dephasing width 4 meV:
  peak 0.3750, full width 8.00 meV, area 4.7124 meV
  current at 0.6 V: 180.94 nA, occupation 0.7473
  below saturation: 0.886 %, tail estimate 0.857 %
  zero-bias G/(e^2/h): 0.3658 at 4.2 K, 0.0420 at 300 K
Dephasing width 20 meV:
  peak 0.1250, full width 24.00 meV, area 4.7124 meV
  current at 0.6 V: 177.72 nA, occupation 0.7420
  below saturation: 2.650 %, tail estimate 2.572 %
  zero-bias G/(e^2/h): 0.1246 at 4.2 K, 0.0361 at 300 K
Noisy level without probe, dephasing width 4 meV:
  E = 0 meV: simulated T 0.3747, formula T 0.3750
  E = 3 meV: simulated T 0.2389, formula T 0.2400
  E = 6 meV: simulated T 0.1152, formula T 0.1154
Largest relative difference of the two probes: 7.8e-15
Voltage-probe level (width 20 meV, 0.6 V): 34.98 meV
Narrow-band electrode, half-width 5 meV, large bias, elastic probe:
  I/(e/hbar): 0.6818 meV clean, 0.3571 meV dephased
  ratio dephased/clean (width 20 meV): 0.524
Rough sizes of neglected effects:
  inputs: depth 2.0 eV, mass 0.2 m_e, attempt 1.0 eV
  zero-field tunnelling widths: L 2.93 meV, R 0.80 meV
  d ln(g)/dE: L 1.46 per eV, R 1.78 per eV
  current with sloped couplings, elastic probe, dephasing 0, 4, 20 meV: 182.03, 181.27, 178.23 nA
  two independent spins 365.1 nA, double filling blocked 208.6 nA
  Coulomb scale at 0.3 nm: 0.24 eV (eps 20), 1.20 eV (eps 4)
  lattice relaxation 0.5 eV, sharp Fermi edges: current times 0.118
  direct tunnelling per spin: 8.78e-03 nA/nm^2
  area where it equals the trap current: 2.08e+04 nm^2
  field 3.0 MV/cm, assumed breakdown 5 MV/cm
  bias for 1 % tail loss at width 20 meV: 1.54 V, field 7.7 MV/cm
ALL CHECKS PASSED
```
